# Electrolyte depletion current of a porous cathode with separator

## Problem

A model cell of the type Li | PEO–LiTFSI | LiFePO₄ is discharged at 353 K with a constant current density $I$ per unit of cell area. A lithium metal foil faces a polymer separator of thickness $L_s$. Behind the separator lies a porous cathode of thickness $L_p$, which ends at a flat current collector. The same polymer electrolyte fills the separator and the pores of the cathode.

**Premises**

1. The electrolyte is a binary salt with monovalent ions and is locally electroneutral. Its solvent, the polymer, does not move.
2. The porosities, the effective diffusivities and the transference number are constant.
3. The reaction in the cathode is uniform: each layer of equal thickness takes up the same lithium current.
4. The anion takes part in no reaction, and it crosses neither the metal surface nor the collector.
5. The salt concentration has reached a steady state.

**Data**

| Quantity | Symbol | Value | Status |
|---|---|---|---|
| Cathode thickness | $L_p$ | 60 µm | given |
| Separator thickness | $L_s$ | 30 µm | given |
| Electrolyte volume fraction, cathode | $\varepsilon_p$ | 0.35 | given |
| Electrolyte volume fraction, separator (the rest is inert filler) | $\varepsilon_s$ | 0.8 | given |
| Initial salt concentration in the electrolyte | $c_0$ | 1200 mol/m³ | given |
| Effective salt diffusivity, cathode | $D_p$ | 2 µm²/s | assumed |
| Effective salt diffusivity, separator | $D_s$ | 7 µm²/s | assumed |
| Cation transference number | $t_+$ | 0.2 | assumed |
| Capacity per volume of cathode layer | $q$ | 1000 C/cm³ | assumed |

The concentration $c$ counts salt per volume of electrolyte. Fluxes and currents count per total cross-section, and the effective diffusivities belong to this convention: the diffusive flux is $-D\,dc/dy$, with no further factor $\varepsilon$. The assumed transport parameters stand for the stated temperature, which enters the calculation in no other way.

**Find**

(a) the current density $I_{\lim}$ at which the salt first vanishes, and the place where this happens;

(b) the corresponding C-rate, and the salt concentrations at the separator–cathode interface and at the metal;

(c) the change of the limiting C-rate when the cathode is made thicker;

(d) whether the salt profile settles within the time of a full discharge at $I_{\lim}$.

## Result

The salt first vanishes at the current collector, at

$$
I_{\lim}=\frac{F c_0\,(\varepsilon_pL_p+\varepsilon_sL_s)}{(1-t_+)\left[\dfrac{\varepsilon_pL_p^2}{6D_p}+\varepsilon_sL_s\left(\dfrac{L_p}{2D_p}+\dfrac{L_s}{2D_s}\right)\right]} .
$$

For the model cell this is 12.6 A/m², or a C-rate of 0.757. For thick cathodes the limiting C-rate falls as $1/L_p^2$. At the given thickness this law is not yet reached: doubling $L_p$ divides the limiting C-rate by 3.15, not by 4.

## Solution

### 1. Concentration gradient

Let $y$ be the distance from the collector. The cathode occupies $0<y<L_p$ and the separator $L_p<y<L_p+L_s$. Let $i(y)$ be the ionic current density, counted positive towards the collector, which is its direction on discharge. The anion flux, counted positive towards the metal, is

$$
N_-=-D\frac{dc}{dy}+\frac{(1-t_+)\,i}{F}.
$$

The second term is positive because anions migrate against the current.

In the steady state, without an anion reaction, $N_-$ does not depend on $y$. It is zero at the collector, so it is zero everywhere, and

$$
\frac{dc}{dy}=\frac{(1-t_+)\,i}{F D}.
$$

No ionic current enters the collector, and the whole current $I$ crosses the separator. With a uniform reaction,

$$
i=I\,\frac{y}{L_p}\ \text{ (cathode)},\qquad i=I\ \text{ (separator)}.
$$

### 2. Concentration profile

Let $c_e$ be the concentration at the collector. Integration from $y=0$ gives, in the cathode,

$$
c=c_e+\frac{(1-t_+)I}{F}\,\frac{y^2}{2D_pL_p},
$$

and, since $c$ is continuous at $y=L_p$, in the separator

$$
c=c_e+\frac{(1-t_+)I}{F}\left[\frac{L_p}{2D_p}+\frac{y-L_p}{D_s}\right].
$$

Both expressions increase with $y$. The lowest concentration is therefore $c_e$, at the collector.

### 3. Salt inventory

Anions neither react nor leave the cell, so the amount of salt per area keeps its initial value:

$$
\varepsilon_p\int_0^{L_p}c\,dy+\varepsilon_s\int_{L_p}^{L_p+L_s}c\,dy=c_0A,\qquad A=\varepsilon_pL_p+\varepsilon_sL_s .
$$

The integral of $y^2/(2D_pL_p)$ over the cathode is $L_p^2/(6D_p)$. The integral of the square bracket over the separator is $L_s[L_p/(2D_p)+L_s/(2D_s)]$. Hence

$$
c_eA+\frac{(1-t_+)I}{F}\,G=c_0A,\qquad
G=\frac{\varepsilon_pL_p^2}{6D_p}+\varepsilon_sL_s\left(\frac{L_p}{2D_p}+\frac{L_s}{2D_s}\right).
$$

Solving for the collector concentration gives

$$
c_e=c_0\left(1-\frac{I}{I_{\lim}}\right),\qquad I_{\lim}=\frac{Fc_0A}{(1-t_+)G},
$$

which is the stated formula. Above $I_{\lim}$ the steady profile would need a negative concentration, so under the premises no steady state exists there.

### 4. Numbers for (a) and (b)

The electrolyte volume per area is

A = 0.35 × 60 µm + 0.8 × 30 µm = 45.0 µm.

The two parts of $G$ are

- cathode: $\varepsilon_pL_p^2/(6D_p)$ = 0.35 × (60 µm)² / (6 × 2 µm²/s) = 105 s;
- separator: $\varepsilon_sL_s[L_p/(2D_p)+L_s/(2D_s)]$ = 0.8 × 30 µm × (15.0 s/µm + 2.14 s/µm) = 411 s.

Their sum is G = 516 s. With F = 96485 C/mol,

$Fc_0A$ = 5210 C/m²,

and division by $(1-t_+)G$ = 413 s yields

**$I_{\lim}$ = 12.6 A/m².**

The capacity per area is $qL_p$ = 6.00 × 10⁴ C/m². The C-rate is the current divided by the current that would pass this capacity in $t_1$ = 1 h = 3600 s:

$$
C_{\lim}=\frac{I_{\lim}t_1}{qL_p}.
$$

**The limiting C-rate is 0.757.** A full discharge at this current takes $t_d=qL_p/I_{\lim}$ = 4760 s.

At $I_{\lim}$ the profile of step 2, with $c_e=0$, gives

- at the separator–cathode interface: 1570 mol/m³;
- at the metal: 2020 mol/m³.

The salt missing near the collector has moved towards the metal, where the concentration exceeds $c_0$.

### 5. Dependence on cathode thickness, for (c)

Let $\rho=\varepsilon_sL_s/(\varepsilon_pL_p)$ be the ratio of the electrolyte volumes in separator and cathode. Dividing $A$ by $\varepsilon_pL_p$ and $G$ by $\varepsilon_pL_p^2/(6D_p)$ brings the formula into the form

$$
I_{\lim}=\frac{6Fc_0D_p}{(1-t_+)L_p}\,f,\qquad
f=\frac{1+\rho}{1+3\rho\left(1+\dfrac{L_sD_p}{L_pD_s}\right)} .
$$

When $L_p$ grows with all other data fixed, $\rho\to0$ and $f\to1$. The limiting C-rate then tends to

$$
C_{\lim}\to\frac{6Fc_0D_pt_1}{(1-t_+)\,q\,L_p^2}.
$$

One factor $1/L_p$ comes from the current, the other from the capacity, which grows as $L_p$. For a separator of finite thickness $f<1$, so the thick-cathode expression is an upper bound. To first order in $1/L_p$, $f=1-2\rho$, so a thick cathode requires $2\rho\ll1$. In the given cell $\rho$ = 1.14, and the condition is not met.

| $L_p$ / µm | $I_{\lim}$ / (A/m²) | $C_{\lim}$ | $f$ |
|---|---|---|---|
| 60 | 12.6 | 0.757 | 0.436 |
| 120 | 8.02 | 0.241 | 0.554 |
| 240 | 4.93 | 0.0739 | 0.681 |
| 480 | 2.88 | 0.0216 | 0.796 |

Successive doublings divide the C-rate by 3.15, 3.25 and 3.42. These factors rise towards the value 4 of the $1/L_p^2$ law.

### 6. Time to reach the steady profile, for (d)

Now drop premise 5 and keep the others. The salt balance is $\varepsilon\,\partial c/\partial t=-\partial N_-/\partial y$, with $N_-=0$ at the collector and at the metal. Let $w$ be the difference between $c$ and the steady profile at the same current. The current terms cancel, leaving

$$
\varepsilon\frac{\partial w}{\partial t}=\frac{\partial}{\partial y}\left(D\frac{\partial w}{\partial y}\right),\qquad \frac{\partial w}{\partial y}=0\ \text{ at both ends}.
$$

A mode that decays as $e^{-t/\tau}$ is proportional to $\cos(uy/L_p)$ in the cathode and to $\cos[\kappa u(L_p+L_s-y)/L_s]$ in the separator, where

$$
\tau=\frac{\varepsilon_pL_p^2}{D_pu^2},\qquad
\kappa=\frac{L_s}{L_p}\sqrt{\frac{\varepsilon_sD_p}{\varepsilon_pD_s}} .
$$

Continuity of $w$ and of $D\,\partial w/\partial y$ at the interface requires

$$
\sin u\cos\kappa u+m\cos u\sin\kappa u=0,\qquad m=\sqrt{\frac{\varepsilon_sD_s}{\varepsilon_pD_p}} .
$$

The root $u=0$ is a uniform shift, which conservation of salt excludes. Here κ = 0.404 and m = 2.83. Because $\kappa<1/2$, the left side is positive for $0<u\le\pi/2$ and negative at $u=\pi$. Between these points $\tan u+m\tan\kappa u$ increases steadily, so the smallest positive root is the single one in this interval, u = 1.92.

The slowest relaxation time is therefore

τ = 0.35 × (60 µm)² / (2 µm²/s × 1.92²) = 171 s.

The discharge time $t_d$ is 27.8 times as long. **In the model cell the salt profile settles well within a full discharge at $I_{\lim}$**, and the steady-state premise is consistent with the cell's capacity.